**Mean barriers and WKB transmission: numerical tests**

For a barrier above the energy $E$ on a fixed width, with fixed mass, the program tests that the WKB factor $T=e^{-2S}$ exceeds the factor $T_{\rm mean}$ of a rectangular barrier with the same mean height. Here $S$ is the integral of $\sqrt{2m(V-E)}/\hbar$ across the barrier $V(x)$. The program asserts the inequality and the formula for its size on 200 random barriers, and the small-variation law on a tilted barrier. It also asserts two limits of the claim: the order can reverse when $E$ lies above part of the interval, and the full wave transmission need not follow the WKB order. For a model titanium contact on 4H-SiC, it checks the depletion-barrier exponents by quadrature and the most probable tunnelling energy by numerical maximization. The output shows $T/T_{\rm mean}\approx30$ at the band edge, 4.1 at the most probable energy for 300 K and 1.8 at that for 500 K. A full wave calculation at the 300 K energy gives a ratio of 3.3. The remaining lines size the image force, two-band dispersion, free-carrier tail, mass anisotropy and bulk Fermi level.

## Check in Python

```python
"""
Result under test: for a barrier V(x) >= E on a fixed width d, with fixed mass m,
the WKB factor T = exp(-2S), S = integral sqrt(2m(V-E))/hbar dx, is never smaller
than the factor T_mean of a rectangular barrier with the same mean height.
Symbols: u = V - E; u_mean = mean of u over the width; Vb = band bending;
W = depletion width; E00 = (q hbar/2) sqrt(N/(m eps)); N = donor density.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = sc.e
# 2 sqrt(2 m_e)/hbar in 1/(nm sqrt(eV))
K_FREE = 2 * np.sqrt(2 * sc.m_e * q) / sc.hbar * 1e-9


def exponents(u, dx, K):
    """2S and its mean-barrier value over the forbidden cells (u > 0)."""
    f = u[u > 0]
    width = f.size * dx
    return K * np.sum(np.sqrt(f)) * dx, K * width * np.sqrt(f.mean())


def wave_transmission(u, dx, c, m, kin_left, m_left, kin_right):
    """Full wave transmission; c = 2 m_unit/hbar^2; right lead has mass m."""
    k_left = np.sqrt(c * m_left * kin_left)
    k_right = np.sqrt(c * m * kin_right)
    psi, phi = 1.0 + 0j, 1j * k_right / m      # phi = psi'/mass
    for kap in np.sqrt(c * m * u[::-1] + 0j):
        ch, sh = np.cosh(kap * dx), np.sinh(kap * dx)
        psi, phi = ch * psi - m / kap * sh * phi, ch * phi - kap / m * sh * psi
    incident = 0.5 * (psi + phi * m_left / (1j * k_left))
    return (k_right / m) / (k_left / m_left) / abs(incident) ** 2


# ---------- General theorem on random barriers, with the exact gain ----------
rng = np.random.default_rng(3)
n = 4000
s = (np.arange(n) + 0.5) / n
smallest_gain = np.inf
for _ in range(200):
    shape = sum(rng.normal() * np.cos(j * np.pi * s) for j in range(1, 6))
    u = 0.02 + shape ** 2
    a, b = exponents(u, 1 / n, 2 * np.sqrt(2))
    root = np.sqrt(u.mean())
    gain = np.sqrt(2) / root * np.mean((np.sqrt(u) - root) ** 2)
    assert b > a
    assert abs((b - a) - gain) < 1e-10
    smallest_gain = min(smallest_gain, b - a)

# Small-variation law on a tilted barrier
u = 1 + 0.2 * (2 * s - 1)
a, b = exponents(u, 1 / n, 2 * np.sqrt(2))
tilt_exact = b - a
tilt_law = np.sqrt(2 * u.mean()) * u.var() / (4 * u.mean() ** 2)
assert abs(tilt_law / tilt_exact - 1) < 0.03

# Energy above half of the interval: the full-width mean can overestimate T
u = np.where(s < 0.5, 1.0, -0.8)
above_true = exponents(u, 1 / n, 2 * np.sqrt(2))[0]
above_mean = 2 * np.sqrt(2) * np.sqrt(u.mean())
assert above_mean < above_true

# Wave solver against the closed form for a rectangular barrier
k, kap = np.sqrt(2 * 0.3), np.sqrt(2 * 0.7)
closed = 1 / (1 + ((k**2 + kap**2) * np.sinh(2 * kap) / (2 * k * kap)) ** 2)
numeric = wave_transmission(np.full(100, 0.7), 0.02, 2.0, 1.0, 0.3, 1.0, 0.3)
assert abs(numeric / closed - 1) < 1e-9

# Two edge spikes: WKB order and full wave order disagree
cells = (np.arange(200) + 0.5) / 200
spikes = np.where((cells < 0.05) | (cells > 0.95), 5.0, 0.005)
flat = np.full(200, spikes.mean())
sp_a, sp_b = exponents(spikes, 1 / 200, 2 * np.sqrt(2))
sp_wave = wave_transmission(spikes, 1 / 200, 2.0, 1.0, 0.02, 1.0, 0.02)
flat_wave = wave_transmission(flat, 1 / 200, 2.0, 1.0, 0.02, 1.0, 0.02)
assert sp_a < sp_b and sp_wave < flat_wave

# ---------- Titanium on n-type 4H-SiC, rough typical parameters ----------
Vb, N_cm3, eps_r, mass = 1.0, 2e19, 10.0, 0.33
gap, mass_heavy, mass_light = 3.26, 0.58, 0.31
valleys, donor_depth, metal_depth = 3, 0.060, 8.0
N = N_cm3 * 1e6
eps = eps_r * sc.epsilon_0
W = np.sqrt(2 * eps * Vb / (q * N)) * 1e9
E00 = sc.hbar / 2 * np.sqrt(N / (mass * sc.m_e * eps))   # in eV
K = K_FREE * np.sqrt(mass)
field = 2 * Vb / W * 10                                   # MV/cm

# Band bending from the depletion charge, by integrating Poisson's equation
bending = quad(lambda x: q * N / eps * x * 1e-18, 0, W)[0]
assert abs(bending - Vb) < 1e-9
two_S = K * quad(lambda x: np.sqrt(Vb) * (1 - x / W), 0, W)[0]
u_mean = quad(lambda x: Vb * (1 - x / W) ** 2, 0, W)[0] / W
two_S_mean = K * W * np.sqrt(u_mean)
assert abs(two_S / (Vb / E00) - 1) < 1e-9
assert abs(two_S_mean / two_S - 2 / np.sqrt(3)) < 1e-9
T, T_mean = np.exp(-two_S), np.exp(-two_S_mean)
assert T > T_mean
variance = quad(lambda x: (Vb * (1 - x / W) ** 2 - u_mean) ** 2, 0, W)[0] / W
gain_small = K / 2 * np.sqrt(u_mean) * W * variance / (4 * u_mean ** 2)

# ---------- Neglected effects ----------
M = 200000
x = (np.arange(M) + 0.5) * W / M
parabola = Vb * (1 - x / W) ** 2
image = q / (16 * np.pi * eps) * 1e9 / x
img_a, img_b = exponents(parabola - image, W / M, K)
barrier_top = np.max(parabola - image)
assert img_b > img_a

two_band = K * W * np.mean(np.sqrt(parabola * (1 - parabola / gap)))
two_band_mean = K * W * np.sqrt(u_mean * (1 - u_mean / gap))
assert two_band_mean > two_band

kT = sc.k * 300 / q


def tail_exponent(thermal):
    """2S at the band edge with Boltzmann free carriers; potential = t^2."""
    def f(t):
        p = t * t
        return 2 * p / np.sqrt(p + thermal * np.expm1(-p / thermal))
    val = quad(f, 1e-4, np.sqrt(Vb), limit=200)[0]
    return K * W / (2 * np.sqrt(Vb)) * val


tail = tail_exponent(kT)
assert abs(tail_exponent(1e-5) / two_S - 1) < 1e-3

# Bulk Fermi level relative to the conduction-band edge
m_dos = (mass_heavy * mass_light * mass) ** (1 / 3)
Nc = valleys * 2 * (m_dos * sc.m_e * sc.k * 300
                    / (2 * np.pi * sc.hbar ** 2)) ** 1.5


def electrons(eta):
    f = lambda t: 2 * t * t / (1 + np.exp(t * t - eta))
    return Nc * 2 / np.sqrt(np.pi) * quad(f, 0, 8)[0]


fermi_full = kT * brentq(lambda h: electrons(h) / N - 1, -8, 8)
fermi_level = kT * brentq(
    lambda h: electrons(h) / N - 1 / (1 + 2 * np.exp(h + donor_depth / kT)),
    -8, 8)
spacing = N ** (-1 / 3) * 1e9


# Most probable tunnelling energy above the band edge
def at_energy(e, cells=20000):
    width = W * (1 - np.sqrt(e / Vb))
    xx = (np.arange(cells) + 0.5) * width / cells
    uu = Vb * (1 - xx / W) ** 2 - e
    return exponents(uu, width / cells, K)


hot = {}
for temp in (300, 500):
    t_eV = sc.k * temp / q
    best = minimize_scalar(lambda e: at_energy(e)[0] + e / t_eV,
                           bounds=(1e-4, 0.99 * Vb), method="bounded",
                           options={"xatol": 1e-7})
    formula = Vb / np.cosh(E00 / t_eV) ** 2
    assert abs(best.x - formula) < 1e-3
    a, b = at_energy(best.x)
    assert b > a
    hot[temp] = (best.x, a, b)

# Full wave calculation at the most probable energy for 300 K
e_hot, hot_a, hot_b = hot[300]
c_nm = K_FREE ** 2 / 4
width_hot = W * (1 - np.sqrt(e_hot / Vb))


def wave_pair(cells):
    xc = (np.arange(cells) + 0.5) * W / cells
    real_u = Vb * (1 - xc / W) ** 2 - e_hot
    level = Vb * (1 - (1 - width_hot / W) ** 3) * W / (3 * width_hot) - e_hot
    args = (c_nm, mass, metal_depth + e_hot, 1.0, e_hot)
    return (wave_transmission(real_u, W / cells, *args),
            wave_transmission(np.full(200, level), width_hot / 200, *args))


wave_real, wave_mean = wave_pair(4000)
assert abs(wave_pair(2000)[0] / wave_real - 1) < 1e-3
assert wave_real > wave_mean
assert abs(np.log(wave_real) + hot_a) < 1.5

# ---------- Output ----------
print("GENERAL TESTS (hbar = m = 1, width 1)")
print(f"random barriers tested: 200, smallest ln(T/T_mean): {smallest_gain:.4f}")
print(f"tilted barrier, u from 0.8 to 1.2: ln(T/T_mean) = {tilt_exact:.6f}")
print(f"  small-variation law: {tilt_law:.6f}")
print("E above half the width (u = 1 and -0.8):")
print(f"  2S true = {above_true:.4f}, 2S full-width mean = {above_mean:.4f}")
print("edge spikes u = 5 (0.05 wide each), u = 0.005 between, E = 0.02:")
print(f"  mean u = {spikes.mean():.4f}")
print(f"  WKB T = {np.exp(-sp_a):.4f}, WKB T_mean = {np.exp(-sp_b):.4f}")
print(f"  wave T = {sp_wave:.4f}, wave T_mean = {flat_wave:.4f}")
print("TITANIUM ON n-TYPE 4H-SiC (rough typical inputs)")
print(f"band bending Vb = {Vb:.2f} eV, donors N = {N_cm3:.1e} cm^-3")
print(f"relative permittivity = {eps_r:.1f}, mass = {mass:.2f} m_e")
print(f"depletion width W = {W:.3f} nm, largest field = {field:.2f} MV/cm")
print(f"E00 = {E00*1e3:.2f} meV")
print(f"2 sqrt(2m)/hbar = {K:.4f} nm^-1 eV^-1/2")
print(f"mean barrier height = {u_mean:.4f} eV")
print(f"2S = {two_S:.3f}, 2S_mean = {two_S_mean:.3f}")
print(f"2S_mean/2S = {two_S_mean/two_S:.4f}")
print(f"T = {T:.3e}, T_mean = {T_mean:.3e}")
print(f"ln(T/T_mean) = {two_S_mean-two_S:.3f}, T/T_mean = {T/T_mean:.2f}")
print(f"small-variation estimate of ln(T/T_mean) = {gain_small:.3f}")
print("NEGLECTED EFFECTS")
print(f"image force: barrier top = {barrier_top:.3f} eV, 2S = {img_a:.3f}")
print(f"  T/T_mean with image force = {np.exp(img_b-img_a):.2f}")
print(f"two-band dispersion, gap {gap:.2f} eV: 2S = {two_band:.3f}")
print(f"  T/T_mean with two bands = {np.exp(two_band_mean-two_band):.2f}")
print(f"free-carrier tail at 300 K: 2S = {tail:.3f}")
print(f"in-plane mass {mass_heavy:.2f} m_e: 2S = "
      f"{two_S*np.sqrt(mass_heavy/mass):.3f}")
print(f"kT at 300 K = {kT*1e3:.2f} meV, Nc = {Nc*1e-6:.2e} cm^-3")
print(f"Fermi level - band edge, full ionization: {fermi_full*1e3:.1f} meV")
print(f"  with donor level {donor_depth*1e3:.0f} meV deep: "
      f"{fermi_level*1e3:.1f} meV")
print(f"mean donor spacing = {spacing:.2f} nm")
print(f"band bending / gap = {Vb/gap:.3f}")
for temp, (e, a, b) in hot.items():
    print(f"{temp} K: most probable energy = {e:.4f} eV above band edge")
    print(f"  2S = {a:.3f}, 2S_mean = {b:.3f}, T/T_mean = {np.exp(b-a):.2f}")
print(f"full wave at the 300 K energy, metal band {metal_depth:.0f} eV deep:")
print(f"  forbidden width = {width_hot:.3f} nm")
print(f"  wave T = {wave_real:.3e}, wave T_mean = {wave_mean:.3e}")
print(f"  wave T/T_mean = {wave_real/wave_mean:.2f}")
print("success")
```

Printed output:

```
GENERAL TESTS (hbar = m = 1, width 1)
random barriers tested: 200, smallest ln(T/T_mean): 0.1711
tilted barrier, u from 0.8 to 1.2: ln(T/T_mean) = 0.004750
  small-variation law: 0.004714
E above half the width (u = 1 and -0.8):
  2S true = 1.4142, 2S full-width mean = 0.8944
edge spikes u = 5 (0.05 wide each), u = 0.005 between, E = 0.02:
  mean u = 0.5045
  WKB T = 0.4438, WKB T_mean = 0.1341
  wave T = 0.0867, wave T_mean = 0.0950
TITANIUM ON n-TYPE 4H-SiC (rough typical inputs)
band bending Vb = 1.00 eV, donors N = 2.0e+19 cm^-3
relative permittivity = 10.0, mass = 0.33 m_e
depletion width W = 7.434 nm, largest field = 2.69 MV/cm
E00 = 45.71 meV
2 sqrt(2m)/hbar = 5.8861 nm^-1 eV^-1/2
mean barrier height = 0.3333 eV
2S = 21.878, 2S_mean = 25.263
2S_mean/2S = 1.1547
T = 3.150e-10, T_mean = 1.068e-11
ln(T/T_mean) = 3.385, T/T_mean = 29.51
small-variation estimate of ln(T/T_mean) = 2.526
NEGLECTED EFFECTS
image force: barrier top = 0.806 eV, 2S = 20.649
  T/T_mean with image force = 12.02
two-band dispersion, gap 3.26 eV: 2S = 20.103
  T/T_mean with two bands = 46.22
free-carrier tail at 300 K: 2S = 24.200
in-plane mass 0.58 m_e: 2S = 29.005
kT at 300 K = 25.85 meV, Nc = 1.83e+19 cm^-3
Fermi level - band edge, full ionization: 12.1 meV
  with donor level 60 meV deep: -39.6 meV
mean donor spacing = 3.68 nm
band bending / gap = 0.307
300 K: most probable energy = 0.1100 eV above band edge
  2S = 16.385, 2S_mean = 17.802, T/T_mean = 4.12
500 K: most probable energy = 0.3822 eV above band edge
  2S = 8.325, 2S_mean = 8.911, T/T_mean = 1.80
full wave at the 300 K energy, metal band 8 eV deep:
  forbidden width = 4.968 nm
  wave T = 1.333e-07, wave T_mean = 4.081e-08
  wave T/T_mean = 3.27
success
```
